**Fang-Howard energy against the Airy ground state**

For an electron of mass \(m\) in the potential energy \(eFz\) with a hard wall at \(z=0\), the optimized Fang-Howard energy is \((243/16)^{1/3}E_0\) and the exact one is \(a_1E_0\). Here \(E_0=eFl\), \(l=(\hbar^2/2meF)^{1/3}\), and \(-a_1\) is the first zero of the Airy function. The program minimizes the trial energy on a grid, diagonalizes the Hamiltonian by finite differences, and asserts agreement with both formulas for two pairs of mass and field. It also asserts the virial relation, the energy of a trial function with corrected curvature at the wall, and the leading-order shift for a finite barrier. The output gives an excess of 5.92 percent for the Fang-Howard function and 1.29 percent for the corrected one. For rough silicon parameters at 0.2 MV/cm the two energies are 63.13 and 59.60 meV. Among the level shifts computed for neglected effects, image-charge repulsion is the largest, at +9.58 meV for an infinitely thick oxide. A metal gate behind a thin oxide lowers this shift, to about half for 5 nm, and reverses its sign below about 2 nm.

## Verification by program

```python
"""
Result under test: for an electron in the potential energy e*F*z (z > 0) with a
hard wall at z = 0, the optimized Fang-Howard function z*exp(-b*z/2) has energy
(243/16)**(1/3) * E0, about 5.9 percent above the exact Airy energy a1 * E0.
Symbols: F field, m mass normal to the wall (in free-electron masses),
l = (hbar^2/(2 m e F))**(1/3) length, E0 = e*F*l energy, -a1 first zero of Ai.
Working units: nm, eV, V/nm (1 MV/cm = 0.1 V/nm).
The example is a (100) silicon/SiO2 interface with rough typical parameters.
"""
import numpy as np
from math import gamma
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros, airy

KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # hbar^2/2m0, eV nm^2
STEP = 0.005                                             # grid step, nm
z = STEP * np.arange(1, 8001)                            # wall at z = 0


def scales(mass, field):
    length = (KIN / (mass * field))**(1 / 3)
    return length, field * length


def solve(potential, mass, count=1):
    """Lowest levels and states of the finite-difference Hamiltonian."""
    hop = KIN / (mass * STEP**2)
    values, vectors = eigh_tridiagonal(
        2 * hop + potential, -hop * np.ones(len(z) - 1),
        select='i', select_range=(0, count - 1))
    return values, vectors / np.sqrt(STEP)


def fang_howard(b):
    return z * np.exp(-b * z / 2)


def wall_corrected(s):
    return (z + s * z**2 / 2) * np.exp(-s * z / 2)


def mean_energy(psi, mass, field):
    """Kinetic and potential energy from the definition, on the grid."""
    norm = np.sum(psi**2) * STEP
    slope = np.diff(np.concatenate(([0.0], psi, [0.0]))) / STEP
    kinetic = KIN / mass * np.sum(slope**2) * STEP / norm
    return kinetic, field * np.sum(z * psi**2) * STEP / norm


def optimize(shape, mass, field):
    found = minimize_scalar(lambda p: sum(mean_energy(shape(p), mass, field)),
                            bounds=(0.3, 8.0), method='bounded',
                            options={'xatol': 1e-8})
    return found.x, found.fun


def airy_series(x):
    """Ai(x) summed from its two power series; returns Ai, f and g."""
    f_term, g_term, f_sum, g_sum = 1.0, x, 1.0, x
    for k in range(40):
        f_term *= x**3 / ((3 * k + 2) * (3 * k + 3))
        g_term *= x**3 / ((3 * k + 3) * (3 * k + 4))
        f_sum += f_term
        g_sum += g_term
    return C1 * f_sum - C2 * g_sum, f_sum, g_sum


C1 = 3**(-2 / 3) / gamma(2 / 3)
C2 = 3**(-1 / 3) / gamma(1 / 3)
a1 = brentq(lambda e: airy_series(-e)[0], 1.0, 3.0, xtol=1e-13)
assert all(airy_series(-e)[0] > 0 for e in np.linspace(0, a1 - 0.01, 200))
fh_number = (243 / 16)**(1 / 3)
corrected_number = 45 / (7 * 20**(1 / 3))
ratio = fh_number / a1

# Inputs of the example (rough typical values for silicon and SiO2)
m_heavy, m_light, m_oxide = 0.92, 0.19, 0.5
field = 0.02                       # V/nm
eps_si, eps_ox = 11.7, 3.9
barrier, oxide_thickness = 3.1, 5.0   # eV, nm
acceptors, sheet = 1.5e23, 1e15       # m^-3, m^-2
n_intrinsic = 1e16                    # m^-3 at 300 K
gap, oxide_breakdown = 1.12, 10.0     # eV, MV/cm

# Closed forms against grid energies and diagonalization, two masses and fields
# Grid errors are of order (step/length)^2, hence the tolerance 2e-4.
for mass, test_field in ((m_heavy, field), (m_light, 0.05)):
    length, energy = scales(mass, test_field)
    b_num, e_num = optimize(fang_howard, mass, test_field)
    s_num, c_num = optimize(wall_corrected, mass, test_field)
    exact_num = solve(test_field * z, mass)[0][0]
    assert abs(b_num * length / 6**(1 / 3) - 1) < 1e-3
    assert abs(s_num * length / 20**(1 / 3) - 1) < 1e-3
    assert abs(e_num / (fh_number * energy) - 1) < 2e-4
    assert abs(c_num / (corrected_number * energy) - 1) < 2e-4
    assert abs(exact_num / (a1 * energy) - 1) < 2e-4
    assert abs(e_num / exact_num - ratio) < 4e-4
assert 0.0585 < ratio - 1 < 0.0595

# Main example
l, E0 = scales(m_heavy, field)
b = 6**(1 / 3) / l
E_fh, E_exact = fh_number * E0, a1 * E0
levels, states = solve(field * z, m_heavy, 2)
ground = states[:, 0]
trial = np.sqrt(b**3 / 2) * fang_howard(b)
kin_fh, pot_fh = mean_energy(trial, m_heavy, field)
kin_ex, pot_ex = mean_energy(ground, m_heavy, field)
assert abs(np.sum(trial**2) * STEP - 1) < 1e-5
assert abs(kin_fh / (KIN * b**2 / (4 * m_heavy)) - 1) < 1e-3
assert abs(pot_fh / (3 * field / b) - 1) < 1e-3
for kin, pot in ((kin_fh, pot_fh), (kin_ex, pot_ex)):
    assert abs(2 * kin / pot - 1) < 1e-3
z_fh, z_exact = 3 / b, 2 * a1 * l / 3
assert abs(pot_ex / field / z_exact - 1) < 1e-3
overlap = (np.sum(trial * ground) * STEP)**2

# Neglected effects, each added alone to the ideal Hamiltonian
eps = eps_si * const.epsilon_0
image = (const.e / (16 * np.pi * eps) * 1e9
         * (eps_si - eps_ox) / (eps_si + eps_ox) / z)
shift_image = solve(field * z + image, m_heavy)[0][0] - levels[0]
beyond = 1 - np.cumsum(ground**2) * STEP
sheet_field = const.e * sheet / eps * 1e-9
shift_sheet = solve(field * z + sheet_field * np.cumsum(beyond) * STEP,
                    m_heavy)[0][0] - levels[0]
bend = const.e * acceptors / (2 * eps) * 1e-18
shift_acceptor = solve(field * z - bend * z**2, m_heavy)[0][0] - levels[0]


def wall_match(e):
    kappa = np.sqrt(m_oxide * (barrier - e * E0) / KIN)
    ai, slope = airy(-e)[:2]
    return m_oxide * slope - m_heavy * kappa * l * ai


shift_leak = (brentq(wall_match, 1.5, a1) - a1) * E0
kappa = np.sqrt(m_oxide * (barrier - E_exact) / KIN)
leak_length = m_oxide / (m_heavy * kappa)
assert abs(shift_leak / (-field * leak_length) - 1) < 0.05   # small-leak formula

E_light = E_exact * (m_heavy / m_light)**(1 / 3)
assert abs(solve(field * z, m_light)[0][0] / E_light - 1) < 2e-4
zeros = -ai_zeros(40)[0]
assert abs(levels[1] / (zeros[1] * E0) - 1) < 2e-4


def ground_share(temperature):
    """Share of electrons in the lowest subband, Boltzmann statistics."""
    kT = const.k * temperature / const.e
    heavy = 2 * m_light * np.exp(-(zeros - a1) * E0 / kT)
    light = (4 * np.sqrt(m_light * m_heavy)
             * np.exp(-(zeros * E_light / a1 - E_exact) / kT))
    return heavy[0] / (heavy.sum() + light.sum())


kT300 = const.k * 300 / const.e
states_per_energy = 2 * m_light / (2 * np.pi * KIN)      # per eV nm^2, 2 valleys
fermi = sheet * 1e-18 / states_per_energy
width = eps * field * 1e9 / (const.e * acceptors) * 1e9  # nm
bending = field * width / 2
onset = 2 * kT300 * np.log(acceptors / n_intrinsic)
assert abs(bending / onset - 1) < 0.05                   # field fits the doping
assert bending < gap
oxide_field = eps_si / eps_ox * field
assert barrier - E_exact - oxide_field * oxide_thickness > 0
action = 2 * quad(lambda x: np.sqrt(
    m_oxide * (barrier - E_exact - oxide_field * x) / KIN), 0, oxide_thickness)[0]

f_zero, g_zero = airy_series(-a1)[1:]
print(f"Airy constants c1, c2: {C1:.6f}, {C2:.6f}")
print(f"series f, g at the first zero: {f_zero:.6f}, {g_zero:.6f}")
print(f"a1 (exact energy / E0): {a1:.6f}")
print(f"Fang-Howard energy / E0: {fh_number:.6f}")
print(f"optimum b*l: {6**(1/3):.6f}")
print(f"energy ratio Fang-Howard / exact: {ratio:.5f}")
print(f"excess of Fang-Howard: {100*(ratio-1):.2f} %")
print(f"wall-corrected trial energy / E0: {corrected_number:.6f}")
print(f"excess of wall-corrected trial: {100*(corrected_number/a1-1):.2f} %")
print(f"field F: {10*field:.2f} MV/cm")
print(f"masses heavy, light, oxide: {m_heavy}, {m_light}, {m_oxide} m0")
print(f"hbar^2/(2 m0): {KIN:.6f} eV nm^2")
print(f"length l: {l:.4f} nm")
print(f"energy E0: {1e3*E0:.3f} meV")
print(f"optimum b: {b:.4f} 1/nm")
print(f"Fang-Howard kinetic energy (grid): {1e3*kin_fh:.2f} meV")
print(f"Fang-Howard potential energy (grid): {1e3*pot_fh:.2f} meV")
print(f"Fang-Howard energy: {1e3*E_fh:.2f} meV")
print(f"exact Airy energy: {1e3*E_exact:.2f} meV")
print(f"diagonalized energy: {1e3*levels[0]:.2f} meV")
print(f"variational excess: {1e3*(E_fh-E_exact):.2f} meV")
print(f"mean distance, Fang-Howard: {z_fh:.3f} nm")
print(f"mean distance, exact: {z_exact:.3f} nm")
print(f"squared overlap of the two states: {overlap:.4f}")
print(f"second heavy-valley level: {1e3*zeros[1]*E0:.1f} meV")
print(f"lowest light-valley level: {1e3*E_light:.1f} meV")
print(f"permittivities Si, SiO2: {eps_si}, {eps_ox}")
print(f"shift by image charge (infinitely thick oxide): {1e3*shift_image:+.2f} meV")
print(f"electron sheet density: {sheet*1e-4:.1e} cm^-2")
print(f"shift by the electrons' own field: {1e3*shift_sheet:+.2f} meV")
print(f"acceptor density: {acceptors*1e-6:.1e} cm^-3")
print(f"shift by acceptor charge: {1e3*shift_acceptor:+.2f} meV")
print(f"oxide barrier: {barrier:.1f} eV")
print(f"leakage length into oxide: {leak_length:.3f} nm")
print(f"shift by finite barrier: {1e3*shift_leak:+.2f} meV")
print(f"thermal energy at 300 K: {1e3*kT300:.2f} meV")
print(f"share in lowest subband at 300 K: {100*ground_share(300):.0f} %")
print(f"share in lowest subband at 77 K: {100*ground_share(77):.1f} %")
print(f"Fermi energy above lowest level at 0 K: {1e3*fermi:.2f} meV")
print(f"depletion width: {width:.1f} nm")
print(f"band bending: {bending:.3f} eV")
print(f"band bending at inversion onset, 300 K: {onset:.3f} eV")
print(f"silicon gap (rough): {gap:.2f} eV")
print(f"oxide field: {10*oxide_field:.2f} MV/cm")
print(f"oxide breakdown field (rough): {oxide_breakdown:.0f} MV/cm")
print(f"oxide thickness: {oxide_thickness:.0f} nm")
print(f"log10 of tunnelling factor: {-action/np.log(10):.1f}")
print("success")
```

Running it gives:

```
Airy constants c1, c2: 0.355028, 0.258819
series f, g at the first zero: -0.369104, -0.506307
a1 (exact energy / E0): 2.338107
Fang-Howard energy / E0: 2.476445
optimum b*l: 1.817121
energy ratio Fang-Howard / exact: 1.05917
excess of Fang-Howard: 5.92 %
wall-corrected trial energy / E0: 2.368306
excess of wall-corrected trial: 1.29 %
field F: 0.20 MV/cm
masses heavy, light, oxide: 0.92, 0.19, 0.5 m0
hbar^2/(2 m0): 0.038100 eV nm^2
length l: 1.2746 nm
energy E0: 25.492 meV
optimum b: 1.4257 1/nm
Fang-Howard kinetic energy (grid): 21.04 meV
Fang-Howard potential energy (grid): 42.09 meV
Fang-Howard energy: 63.13 meV
exact Airy energy: 59.60 meV
diagonalized energy: 59.60 meV
variational excess: 3.53 meV
mean distance, Fang-Howard: 2.104 nm
mean distance, exact: 1.987 nm
squared overlap of the two states: 0.9673
second heavy-valley level: 104.2 meV
lowest light-valley level: 100.8 meV
permittivities Si, SiO2: 11.7, 3.9
shift by image charge (infinitely thick oxide): +9.58 meV
electron sheet density: 1.0e+11 cm^-2
shift by the electrons' own field: +2.29 meV
acceptor density: 1.5e+17 cm^-3
shift by acceptor charge: -0.55 meV
oxide barrier: 3.1 eV
leakage length into oxide: 0.086 nm
shift by finite barrier: -1.71 meV
thermal energy at 300 K: 25.85 meV
share in lowest subband at 300 K: 46 %
share in lowest subband at 77 K: 99.0 %
Fermi energy above lowest level at 0 K: 0.63 meV
depletion width: 86.2 nm
band bending: 0.862 eV
band bending at inversion onset, 300 K: 0.854 eV
silicon gap (rough): 1.12 eV
oxide field: 0.60 MV/cm
oxide breakdown field (rough): 10 MV/cm
oxide thickness: 5 nm
log10 of tunnelling factor: -26.7
success
```
